# Divergence, curl and multipole parity of vector spherical harmonics: verification in Python

```python
"""
Result under test: divergence and curl of f(r) Y_JLM for L = J-1, J, J+1, and
the split of divergence-free Helmholtz solutions into two multipole families:
  magnetic  M = j_J(kr) Y_JJM                                parity (-1)^(J+1)
  electric  N = b j_{J-1}(kr) Y_J,J-1,M - a j_{J+1}(kr) Y_J,J+1,M  parity (-1)^J
Symbols: Y_JLM = sum_q <L M-q, 1 q | J M> Y_L,M-q e_q (Condon-Shortley phases),
a = sqrt(J/(2J+1)), b = sqrt((J+1)/(2J+1)), parity: (P A)(r) = -A(-r).
Fields are built from the Clebsch-Gordan definition in Cartesian components and
differentiated by finite differences; the derived formulas are the other side.
Example: ideal spherical mirror cavity, Hartree atomic units.
"""
from functools import lru_cache
from math import factorial, pi, sqrt
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import lpmv, spherical_jn, spherical_yn
from sympy.physics.wigner import clebsch_gordan

UNIT = {1: np.array([-1, -1j, 0]) / sqrt(2),
        0: np.array([0, 0, 1], dtype=complex),
        -1: np.array([1, -1j, 0]) / sqrt(2)}
largest = {}


def check(label, left, right, tol):
    left, right = np.asarray(left), np.asarray(right)
    scale = max(1.0, float(np.max(np.abs(right))))
    dev = float(np.max(np.abs(left - right))) / scale
    largest[label] = max(dev, largest.get(label, 0.0))
    assert dev < tol, (label, dev)


@lru_cache(maxsize=None)
def cg(L, m, q, J, M):
    return float(clebsch_gordan(L, 1, J, m, q, M))


def radius(p):
    return np.sqrt(np.sum(p * p, axis=1))


def ylm(l, m, p):
    if m < 0:
        return (-1) ** m * np.conj(ylm(l, -m, p))
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - m) / factorial(l + m))
    phi = np.arctan2(p[:, 1], p[:, 0])
    return norm * lpmv(m, l, p[:, 2] / radius(p)) * np.exp(1j * m * phi)


def vsh(J, L, M, p):
    out = np.zeros((len(p), 3), dtype=complex)
    if L < abs(J - 1):
        return out
    for q in (-1, 0, 1):
        if abs(M - q) <= L:
            out += cg(L, M - q, q, J, M) * ylm(L, M - q, p)[:, None] * UNIT[q]
    return out


def partials(field, p, h=1e-3):
    out = []
    for i in range(3):
        s = np.zeros(3)
        s[i] = h
        out.append((8 * (field(p + s) - field(p - s))
                    - field(p + 2 * s) + field(p - 2 * s)) / (12 * h))
    return np.array(out)


def grad(field, p):
    return partials(field, p).T


def div(field, p):
    d = partials(field, p)
    return d[0][:, 0] + d[1][:, 1] + d[2][:, 2]


def curl(field, p):
    d = partials(field, p)
    return np.stack([d[1][:, 2] - d[2][:, 1], d[2][:, 0] - d[0][:, 2],
                     d[0][:, 1] - d[1][:, 0]], axis=1)


def laplacian(field, p, h=5e-3):
    total = 0
    for i in range(3):
        s = np.zeros(3)
        s[i] = h
        total = total + (16 * (field(p + s) + field(p - s)) - 30 * field(p)
                         - field(p + 2 * s) - field(p - 2 * s)) / (12 * h * h)
    return total


def ab(J):
    return sqrt(J / (2 * J + 1)), sqrt((J + 1) / (2 * J + 1))


# Generic radial function, not a solution of any wave equation
def f(r):
    return np.exp(-0.3 * r) * np.sin(1.3 * r + 0.4)


def fprime(r):
    return np.exp(-0.3 * r) * (1.3 * np.cos(1.3 * r + 0.4)
                               - 0.3 * np.sin(1.3 * r + 0.4))


points = np.array([[1.1, -0.8, 1.9], [-1.7, 1.2, 0.6], [0.5, 2.1, -1.4]])
r = radius(points)
rhat = points / r[:, None]
F, D = f(r), fprime(r)

# Gradient, divergence and curl for every L and M up to J = 4
for J in range(5):
    a, b = ab(J)
    for M in range(-J, J + 1):
        Y = ylm(J, M, points)
        up, same, down = (vsh(J, L, M, points) for L in (J + 1, J, J - 1))
        check("radial vector", rhat * Y[:, None], -b * up + a * down, 1e-12)
        gy = grad(lambda p: ylm(J, M, p), points)
        check("L Y_JM", -1j * np.cross(points, gy),
              sqrt(J * (J + 1)) * same, 1e-8)
        check("gradient", grad(lambda p: f(radius(p)) * ylm(J, M, p), points),
              -b * (D - J * F / r)[:, None] * up
              + a * (D + (J + 1) * F / r)[:, None] * down, 1e-8)
        div_formula = {J + 1: -b * (D + (J + 2) * F / r) * Y,
                       J: 0 * Y,
                       J - 1: a * (D - (J - 1) * F / r) * Y}
        curl_formula = {
            J + 1: 1j * a * (D + (J + 2) * F / r)[:, None] * same,
            J: 1j * a * (D - J * F / r)[:, None] * up
            + 1j * b * (D + (J + 1) * F / r)[:, None] * down,
            J - 1: 1j * b * (D - (J - 1) * F / r)[:, None] * same}
        for L in (J - 1, J, J + 1):
            if L < abs(J - 1):
                continue

            def field(p):
                return f(radius(p))[:, None] * vsh(J, L, M, p)
            check("divergence", div(field, points), div_formula[L], 1e-8)
            check("curl", curl(field, points), curl_formula[L], 1e-8)


def bessel(L, x, outgoing=False):
    value = spherical_jn(L, x)
    return value + 1j * spherical_yn(L, x) if outgoing else value


def magnetic(J, M, k, p, outgoing=False):
    return bessel(J, k * radius(p), outgoing)[:, None] * vsh(J, J, M, p)


def electric(J, M, k, p, outgoing=False):
    a, b = ab(J)
    x = k * radius(p)
    return (b * bessel(J - 1, x, outgoing)[:, None] * vsh(J, J - 1, M, p)
            - a * bessel(J + 1, x, outgoing)[:, None] * vsh(J, J + 1, M, p))


# Multipoles: wave equation, zero divergence, curl pairing, parity, radial part
k = 1.3
for J in (1, 2, 3):
    for M in range(-J, J + 1):
        for out in (False, True):
            def mag(p):
                return magnetic(J, M, k, p, out)

            def ele(p):
                return electric(J, M, k, p, out)
            m0, e0 = mag(points), ele(points)
            for wave, value in ((mag, m0), (ele, e0)):
                check("Helmholtz", laplacian(wave, points), -k**2 * value, 1e-6)
                check("transversality", div(wave, points), 0 * r, 1e-7)
            check("curl pairing", curl(mag, points), 1j * k * e0, 1e-7)
            check("curl pairing", curl(ele, points), -1j * k * m0, 1e-7)
            check("parity", -mag(-points), (-1) ** (J + 1) * m0, 1e-11)
            check("parity", -ele(-points), (-1) ** J * e0, 1e-11)
            check("radial part", np.sum(rhat * m0, axis=1), 0 * r, 1e-11)
            check("radial part", np.sum(rhat * e0, axis=1),
                  sqrt(J * (J + 1)) * bessel(J, k * r, out) / (k * r)
                  * ylm(J, M, points), 1e-11)

# Sphere quadrature: orthonormality, then projection of tilted plane waves
ct, wt = np.polynomial.legendre.leggauss(24)
phi = 2 * pi * np.arange(48) / 48
CT, PHI = np.meshgrid(ct, phi, indexing="ij")
ST = np.sqrt(1 - CT**2)
sphere = np.stack([ST * np.cos(PHI), ST * np.sin(PHI), CT], axis=-1).reshape(-1, 3)
weight = np.repeat(wt, 48) * 2 * pi / 48
labels = [(J, L, M) for J in (1, 2, 3) for L in (J - 1, J, J + 1)
          for M in range(-J, J + 1)]
harmonics = np.array([vsh(J, L, M, sphere) for J, L, M in labels])
gram = np.einsum("inc,n,jnc->ij", harmonics.conj(), weight, harmonics)
check("orthonormality", gram, np.eye(len(labels)), 1e-11)

khat = np.array([1, 2, 2]) / 3
transverse = 0.6 * np.array([2, 1, -2]) / 3 + 0.8j * np.array([2, -2, 1]) / 3


def wave_coefficients(polarization, x):
    wave = np.exp(1j * x * (sphere @ khat))[:, None] * polarization
    raw = np.einsum("inc,n,nc->i", harmonics.conj(), weight, wave)
    return {lab: c / spherical_jn(lab[1], x) for lab, c in zip(labels, raw)}


c1 = wave_coefficients(transverse, 1.7)
c2 = wave_coefficients(transverse, 2.6)
cl = wave_coefficients(khat, 1.7)
shares = {}
for J in (1, 2, 3):
    a, b = ab(J)
    w_mag = w_ele = 0.0
    for M in range(-J, J + 1):
        for L in (J - 1, J, J + 1):
            check("plane wave", c1[J, L, M], c2[J, L, M], 1e-9)
        minus, plus = c1[J, J - 1, M], c1[J, J + 1, M]
        check("plane wave", b * plus + a * minus, 0, 1e-9)
        w_mag += abs(c1[J, J, M]) ** 2
        w_ele += abs(b * minus - a * plus) ** 2
        # A longitudinal wave must contain neither family
        check("longitudinal wave", cl[J, J, M], 0, 1e-9)
        check("longitudinal wave",
              b * cl[J, J - 1, M] - a * cl[J, J + 1, M], 0, 1e-9)
    check("plane-wave weights", [w_mag, w_ele], [2 * pi * (2 * J + 1)] * 2, 1e-9)
    shares[J] = (w_ele, w_mag)


# Cavity: tangential electric field vanishes on the mirror
def magnetic_condition(J, x):
    return spherical_jn(J, x)


def electric_condition(J, x):
    return spherical_jn(J, x) + x * spherical_jn(J, x, derivative=True)


def first_root(condition, J):
    grid = np.arange(0.5, 15.0, 0.02)
    values = condition(J, grid)
    i = np.nonzero(values[:-1] * values[1:] < 0)[0][0]
    return brentq(lambda x: condition(J, x), grid[i], grid[i + 1], xtol=1e-13)


roots = {}
for J in (1, 2, 3):
    for kind, condition, wave in (("electric", electric_condition, electric),
                                  ("magnetic", magnetic_condition, magnetic)):
        x = first_root(condition, J)
        roots[kind, J] = x
        assert x > sqrt(J * (J + 1))
        for M in range(-J, J + 1):
            E = wave(J, M, x, rhat)
            tangential = E - rhat * np.sum(rhat * E, axis=1)[:, None]
            check("mirror condition", tangential, 0 * E, 1e-10)
            assert np.max(np.abs(wave(J, M, 0.9 * x, rhat))) > 1e-3
lowest = min(roots, key=roots.get)
assert lowest == ("electric", 1)
assert sqrt(3 * 4) > roots[lowest]

c_au = 1 / constants.fine_structure
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
R = 10000.0
x0 = roots[lowest]
a, b = ab(1)
j0, j1, j2 = (float(spherical_jn(L, x0)) for L in (0, 1, 2))
part0 = b**2 * quad(lambda x: (x * spherical_jn(0, x)) ** 2, 0, x0)[0]
part2 = a**2 * quad(lambda x: (x * spherical_jn(2, x)) ** 2, 0, x0)[0]
# Same share from the full three-dimensional field of the M = 0 mode
nodes, nw = np.polynomial.legendre.leggauss(24)
full = only0 = 0.0
Y0 = vsh(1, 0, 0, sphere)
for s, w in zip((nodes + 1) / 2, nw / 2):
    E = electric(1, 0, x0, s * sphere)
    full += w * s**2 * np.sum(weight[:, None] * np.abs(E) ** 2)
    only0 += w * s**2 * abs(np.sum(weight[:, None] * Y0.conj() * E)) ** 2
check("L = 0 share", part0 / (part0 + part2), only0 / full, 1e-9)

print("Largest deviations (relative to max(1, size), dimensionless):")
for label, dev in largest.items():
    print(f"  {label}: {dev:.1e}")
print("Plane wave, weight summed over M (dimensionless):")
for J, (we, wm) in shares.items():
    print(f"  J={J}: electric {we:.4f}, magnetic {wm:.4f}")
print(f"Cavity radius R = {R:.0f} bohr")
print(f"Speed of light c = {c_au:.4f} atomic units")
print("First cavity modes, x = kR (dimensionless), omega (hartree):")
for (kind, J), x in roots.items():
    print(f"  {kind} J={J}: x = {x:.5f}, omega = {c_au * x / R:.6f} hartree")
for J in (1, 2, 3):
    print(f"Lower bound sqrt(J(J+1)) on x for J={J}: {sqrt(J * (J + 1)):.4f}")
print(f"Lowest mode: {lowest[0]} J={lowest[1]}")
print(f"  omega = {c_au * x0 / R:.6f} hartree = "
      f"{c_au * x0 / R * hartree_ev:.4f} eV")
print(f"  wave number k = {x0 / R:.5e} 1/bohr")
print(f"  a = {a:.5f}, b = {b:.5f} (J=1, dimensionless)")
print(f"  at the mirror: j0 = {j0:.5f}, j1 = {j1:.5f}, j2 = {j2:.5f}")
print(f"  b^2 j0 = {b * b * j0:.5f}, a^2 j2 = {a * a * j2:.5f}")
print(f"  tangential amplitude b^2 j0 - a^2 j2 = {abs(b*b*j0 - a*a*j2):.1e}")
print(f"  radial amplitude a b (j0 + j2) = {a * b * (j0 + j2):.5f}")
print(f"  share of L=0 in integral of |E|^2: {part0 / (part0 + part2):.5f}")
print(f"  share of L=2 in integral of |E|^2: {part2 / (part0 + part2):.5f}")
print("verified")
```

It prints:

```
Largest deviations (relative to max(1, size), dimensionless):
  radial vector: 1.7e-16
  L Y_JM: 6.8e-13
  gradient: 4.1e-13
  divergence: 9.0e-13
  curl: 7.8e-13
  Helmholtz: 7.5e-10
  transversality: 7.5e-13
  curl pairing: 6.0e-13
  parity: 1.5e-16
  radial part: 1.4e-16
  orthonormality: 2.5e-14
  plane wave: 2.8e-13
  longitudinal wave: 2.0e-13
  plane-wave weights: 2.5e-14
  mirror condition: 1.1e-16
  L = 0 share: 4.4e-16
Plane wave, weight summed over M (dimensionless):
  J=1: electric 18.8496, magnetic 18.8496
  J=2: electric 31.4159, magnetic 31.4159
  J=3: electric 43.9823, magnetic 43.9823
Cavity radius R = 10000 bohr
Speed of light c = 137.0360 atomic units
First cavity modes, x = kR (dimensionless), omega (hartree):
  electric J=1: x = 2.74371, omega = 0.037599 hartree
  magnetic J=1: x = 4.49341, omega = 0.061576 hartree
  electric J=2: x = 3.87024, omega = 0.053036 hartree
  magnetic J=2: x = 5.76346, omega = 0.078980 hartree
  electric J=3: x = 4.97342, omega = 0.068154 hartree
  magnetic J=3: x = 6.98793, omega = 0.095760 hartree
Lower bound sqrt(J(J+1)) on x for J=1: 1.4142
Lower bound sqrt(J(J+1)) on x for J=2: 2.4495
Lower bound sqrt(J(J+1)) on x for J=3: 3.4641
Lowest mode: electric J=1
  omega = 0.037599 hartree = 1.0231 eV
  wave number k = 2.74371e-04 1/bohr
  a = 0.57735, b = 0.81650 (J=1, dimensionless)
  at the mirror: j0 = 0.14122, j1 = 0.38747, j2 = 0.28244
  b^2 j0 = 0.09415, a^2 j2 = 0.09415
  tangential amplitude b^2 j0 - a^2 j2 = 5.6e-17
  radial amplitude a b (j0 + j2) = 0.19972
  share of L=0 in integral of |E|^2: 0.90787
  share of L=2 in integral of |E|^2: 0.09213
verified
```
